# Reading a linewidth backwards: phonon broadening of the bright exciton in monolayer WSe2

**Lecturer:** Here is your problem. The readings were made for this exercise and rounded as data are. They are homogeneous full widths at half maximum (FWHM) $\Gamma$ of the bright exciton in a WSe2 monolayer.

| $T$ (K) | $\Gamma$ (meV) |
|---|---|
| 10 | 4.33 |
| 40 | 5.18 |
| 80 | 6.72 |
| 120 | 8.39 |
| 160 | 10.38 |
| 200 | 12.29 |

Each width has an independent standard error $\sigma$ = 0.05 meV, and the temperatures count as error-free. Find the coupling to acoustic phonons, the coupling to the dark valleys, and the width that neither explains.

**Student:** Three unknowns from one smooth curve? I could draw many curves through six points.

**Lecturer:** So we first derive which curves are allowed. The premises are weak coupling, so that Fermi's golden rule applies, and decay channels whose rates add. If an exciton leaves its state at rate $W$, its amplitude decays as $e^{-Wt/2}$. The Fourier transform is a Lorentzian with FWHM $\Gamma=\hbar W$. That is our convention: full width, and $W$ is the rate for population.

## The acoustic part

**Student:** Then start with acoustic phonons. Why does a neutral exciton notice them at all?

**Lecturer:** An areal strain $\nabla\cdot\mathbf u$ moves the conduction edge by $D_c\nabla\cdot\mathbf u$ and the valence edge by $D_v\nabla\cdot\mathbf u$. If the binding energy stays fixed and the exciton is small compared with $1/q$, its energy moves by $D\,\nabla\cdot\mathbf u$ with $D=D_c-D_v$. For longitudinal phonons with $\omega=sq$ in a sheet of area $A$ and areal density $\rho$, the displacement amplitude per mode is $\sqrt{\hbar/(2\rho A\omega)}$. The strain brings a factor $q$, so the squared matrix element is

$$|g_q|^2=\frac{D^2\hbar q}{2\rho sA},$$

times $N_q$ for absorption or $N_q+1$ for emission, where $N_q=1/(e^{\hbar sq/k_BT}-1)$.

**Student:** I know a shortcut. Phonon energies are small, so treat the scattering as elastic.

**Lecturer:** Do it for a moving exciton of mass $M$.

**Student:** With $N_q\approx N_q+1\approx k_BT/(\hbar sq)$, absorption and emission each have the squared element $D^2k_BT/(2\rho s^2A)$. The $q$ has dropped out. The density of final states is $AM/(2\pi\hbar^2)$. So

$$\Gamma_{\rm ac}=2\pi\cdot2\cdot\frac{D^2k_BT}{2\rho s^2A}\cdot\frac{AM}{2\pi\hbar^2}=\frac{MD^2k_BT}{\hbar^2\rho s^2}.$$

But now I object to my own result. Light creates the exciton at $K=0$, the bottom of its band. An elastic collision has nowhere to take it.

**Lecturer:** A good objection, so we set $K=0$ and keep the phonon energy. Emission would need $\hbar^2q^2/2M+\hbar sq=0$, which leaves $q=0$, where the weight $q^2(N_q+1)$ vanishes. Absorption needs

$$\frac{\hbar^2q^2}{2M}=\hbar sq\quad\Rightarrow\quad q_0=\frac{2Ms}{\hbar}.$$

The sum over $\mathbf q$ becomes $A\int q\,dq/2\pi$, and the golden rule gives

$$\Gamma_{\rm ac}=\frac{D^2\hbar}{2\rho s}\int_0^\infty q^2N_q\,\delta\!\left(\frac{\hbar^2q^2}{2M}-\hbar sq\right)dq .$$

At $q_0$ the argument of the delta function has slope $2\hbar s-\hbar s=\hbar s$. Hence

$$\Gamma_{\rm ac}=\frac{D^2q_0^2}{2\rho s^2}N_{q_0}=\frac{2M^2D^2}{\hbar^2\rho}\,\frac{1}{e^{2Ms^2/k_BT}-1}.$$

**Student:** That isn't linear in $T$.

**Lecturer:** Put $z=2Ms^2/k_BT$ and let $z$ be small. Then $1/(e^z-1)\to1/z$, and the result is $MD^2k_BT/(\hbar^2\rho s^2)$ again.

**Student:** The same value, though half of the processes are missing?

**Lecturer:** Emission is gone, and the density of final states per energy makes up for it. The slope at $q_0$ is $\hbar s$, where the kinetic energy alone would give $2\hbar s$. The halved slope doubles the absorption term.

**Student:** How small is $z$ here? I want numbers.

**Lecturer:** For those we need a model. I assume $M$ = 0.7 free-electron masses and $s$ = 3300 m/s. The phonon then has $1/q_0$ = 25.1 nm, which is the length the exciton must be small against. The energy $2Ms^2$ corresponds to 1.01 K, below our lowest temperature.

We can also bound the error. From $e^z>1+z$ and $\tanh(z/2)<z/2$ follows

$$\frac1z-\frac12<\frac1{e^z-1}<\frac1z .$$

With $\Gamma_{\rm ac}=aT$ as the linear law, the overshoot is therefore less than $aMs^2/k_B$. Remind me to evaluate that when we have $a$.

## Emission into the dark valleys

**Student:** For the other phonons I have a formula: add $b/(e^{\hbar\Omega/k_BT}-1)$. At low temperature no such phonon exists, so the term vanishes.

**Lecturer:** Which process does that Bose factor count?

**Student:** Absorption.

**Lecturer:** In our setting the final valleys lie lower. I assume that they lie $\Delta$ = 40 meV below the bright state, and that the phonon that links them has the fixed energy $\hbar\Omega$ = 20 meV. An exciton at $K=0$ can emit this phonon and keep kinetic energy $\Delta-\hbar\Omega>0$ in the dark valley.

**Student:** And that doesn't need a phonon beforehand. So the factor is $N+1$, with $N=1/(e^{\hbar\Omega/k_BT}-1)$. Does emission replace absorption, then?

**Lecturer:** No, absorption also reaches the lower valley, with final kinetic energy $\Delta+\hbar\Omega$. Take a coupling energy $D_0$ per displacement, independent of wave vector. The squared matrix element is $D_0^2\hbar/(2\rho\Omega A)$. For parabolic dark valleys, which I assume to have the same mass $M$, the density of states doesn't depend on the final energy. Both processes thus share one prefactor:

$$b=2\pi\,\frac{D_0^2\hbar}{2\rho\Omega}\,\frac{M}{2\pi\hbar^2}=\frac{MD_0^2}{2\hbar\rho\Omega},$$

$$\Gamma_{\rm dark}=b\,[(N+1)+N]=b\coth\frac{\hbar\Omega}{2k_BT}.$$

If there are several equivalent lower valleys, $D_0^2$ stands for the sum of their squared couplings.

**Student:** So the width at $T\to0$ contains $b$, not zero.

**Lecturer:** Right. With a temperature-independent remainder $\gamma_0$ from other causes, the model reads

$$\Gamma(T)=\gamma_0+aT+b\coth\frac{\hbar\Omega}{2k_BT},\qquad a=\frac{MD^2k_B}{\hbar^2\rho s^2}.$$

## The inversion

**Student:** It is linear in $\gamma_0$, $a$ and $b$. I could take three readings and solve.

**Lecturer:** You could, but six readings give smaller errors and leave something to check. Collect the widths in a vector $y$ and the parameters in $\theta=(\gamma_0,a,b)^T$. Row $i$ of the matrix $X$ is $(1,\;T_i,\;\coth(\hbar\Omega/2k_BT_i))$. Minimise $|y-X\theta|^2$.

**Student:** Setting the gradient to zero gives $X^TX\theta=X^Ty$, so

$$\hat\theta=Py,\qquad P=(X^TX)^{-1}X^T.$$

I get $\gamma_0$ = 1.38 meV, $a$ = 0.0293 meV/K and $b$ = 2.65 meV.

**Lecturer:** Now the overshoot you were to remind me of.

**Student:** $aMs^2/k_B$ = 0.015 meV. That is less than $\sigma$, so one reading can't show it.

**Lecturer:** And do the residuals fit the stated error?

**Student:** Their squares sum to 2.9 in units of $\sigma^2$. Six readings minus three parameters leave three degrees of freedom, so the expected sum is 3. The readings give no reason to reject the model.

## How the errors carry through

**Student:** Still, I don't trust the split between $\gamma_0$ and $b$. At low temperature both are constants. How can the fit tell one constant from another?

**Lecturer:** Let the errors answer. If the readings change by $\delta y$, the parameters change by $\delta\theta=P\,\delta y$. For independent errors of equal size,

$$\mathrm{Cov}(\hat\theta)=\sigma^2PP^T=\sigma^2(X^TX)^{-1}.$$

The square roots of the diagonal are the standard errors.

**Student:** They are 0.20 meV for $\gamma_0$, 0.0012 meV/K for $a$ and 0.24 meV for $b$. Those for $\gamma_0$ and $b$ are larger than $\sigma$ itself, although I used six readings!

**Lecturer:** Now take the sum $\gamma_0+b$, the width at $T\to0$. Its variance includes twice the covariance.

**Student:** The sum is 4.02 meV with an error of 0.056 meV. That is smaller than either separate error. So the covariance is negative: the readings fix the sum better than they fix the split.

**Lecturer:** Your suspicion was justified, and now it has a number. The split comes from the thermal rise of the hyperbolic cotangent. Look at the weights in $b=\sum_iP_{bi}\,\Gamma_i$.

| $T_i$ (K) | weight $P_{bi}$ |
|---|---|
| 10 | 2.82 |
| 40 | -0.47 |
| 80 | -2.50 |
| 120 | -1.94 |
| 160 | -0.15 |
| 200 | 2.24 |

**Student:** They have both signs. Do they add up to zero?

**Lecturer:** They must, apart from rounding. From the definition, $PX=1$. The row for $b$ therefore gives zero on the constant column and zero on the column of temperatures. If your spectrometer adds the same width to every reading, $b$ and $a$ stay put and $\gamma_0$ takes all of it. An error proportional to $T$ goes entirely into $a$.

**Student:** Then the acoustic overshoot is harmless for the couplings as well? For small $z$ the difference between $1/(e^z-1)$ and $1/z$ tends to $-\tfrac12$, which is a constant.

**Lecturer:** Yes, in that limit it lowers $\gamma_0$ and leaves the other two alone.

## Does the fit prove emission?

**Student:** Now I try my old formula, a constant plus $aT$ plus $b'N$. It fits just as well! The sum of squares is the same.

**Lecturer:** It has to be, because $\coth(\hbar\Omega/2k_BT)=1+2N$. The two models contain the same curves, with

$$b'=2b,\qquad \gamma_0'=\gamma_0+b.$$

**Student:** So the data don't show that emission occurs. You put it in by hand.

**Lecturer:** I put in $\Delta>\hbar\Omega$, and emission follows from that. The linewidth alone can't replace this premise. But the premise could have failed against the data: a negative $\gamma_0$ would have contradicted it, since a sum of decay rates can't be negative. Ours is positive by more than three standard errors.

**Student:** What would I get wrong if I used absorption alone?

**Lecturer:** Two things. You would ascribe all of $\gamma_0'$ to other causes, although $b$ of it is phonon emission. And from $b'=2b$ you would infer a $D_0$ too large by $\sqrt2$.

## From fit parameters to couplings

**Student:** Then let me convert. For $\rho$ I need the mass per area.

**Lecturer:** Use the compiled in-plane lattice constant of the bulk crystal, 3.282 Å at 300 K (arXiv:1605.07067), and assume that the free monolayer keeps it at every temperature here. One W and two Se atoms, with masses of 183.84 amu and 78.971 amu, share the hexagonal cell area $\sqrt3a_{\rm lat}^2/2$.

**Student:** That gives $\rho$ = 6.08 × 10⁻⁶ kg/m². Inverting the two expressions,

$$|D_c-D_v|=\hbar s\sqrt{\frac{\rho a}{Mk_B}},\qquad |D_0|=\sqrt{\frac{2\hbar\rho\Omega b}{M}}.$$

So $|D_c-D_v|$ = 3.91 eV and $|D_0|$ = 31.8 eV/nm. Can I have $D_c$ and $D_v$ separately?

**Lecturer:** No. The width contains the square of their difference, so you learn neither the two values nor which one is larger.

**Student:** And the errors are halved by the square root?

**Lecturer:** The relative ones, to first order:

$$\frac{\delta D}{D}=\frac12\frac{\delta a}{a}+\frac{\delta s}{s}-\frac12\frac{\delta M}{M}.$$

The readings alone give 0.082 eV on $|D_c-D_v|$ and, through $\delta D_0/D_0=\delta b/2b$, 1.4 eV/nm on $|D_0|$. Next come the errors of the assumed inputs. Let me assume standard errors of 5 percent for $s$, 10 percent for $M$ and 2 meV for $\hbar\Omega$.

**Student:** $\hbar\Omega$ sits inside the hyperbolic cotangent. I can't just read off a power.

**Lecturer:** Then repeat the fit at both ends of its interval.

| $\hbar\Omega$ (meV) | $a$ (meV/K) | $b$ (meV) | $\lvert D_c-D_v\rvert$ (eV) |
|---|---|---|---|
| 18 | 0.0281 | 2.43 | 3.83 |
| 20 | 0.0293 | 2.65 | 3.91 |
| 22 | 0.0304 | 2.89 | 3.98 |

**Student:** A larger phonon energy raises both $a$ and $b$. Half the difference between the outer values of $|D_c-D_v|$ is its error from $\hbar\Omega$. If I take all four sources as independent, I add their squares.

**Lecturer:** What comes out?

**Student:** $|D_c-D_v|$ = 3.9 ± 0.3 eV. And the assumed sound velocity contributes more than the scatter of the readings. So better spectra wouldn't help me much?

**Lecturer:** With these assumed errors, even perfect spectra would leave the part from $s$, $M$ and $\hbar\Omega$, which is 0.29 eV. One last question: how fast does the bright exciton pass to the dark valleys at $T\to0$?

**Student:** The rate is $b/\hbar$, so the time is $\hbar/b$ = 0.25 ps. In the model that happens without a single phonon present beforehand.